# Langmuir Adsorption on a Flat Energy Distribution and the Temkin Regime: a numerical check

```python
"""Langmuir adsorption averaged over a uniform spread of binding energies.

Result under test: for site energies uniform between E_low and E_high,
  coverage = (kT/width) * ln[(1 + K_high p)/(1 + K_low p)],
which for 1/K_high << p << 1/K_low becomes the Temkin law
  coverage = (kT/width) * ln(K_high p).
Symbols: p pressure, T temperature, k Boltzmann constant,
width = E_high - E_low, K(E) = L^3 q exp(E/kT)/(kT) the binding constant,
L the thermal wavelength, q the vibrational sum of a bound atom counted
from its ground state. Example: cadmium vapour, rough round parameters.
SI units are used inside; energies are printed in eV, pressures in Torr.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import gammaln, zeta

k, h, eV, torr = sc.k, sc.h, sc.e, sc.torr
MASS = 112.41 * sc.atomic_mass
TEMP = 550.0
E_LOW, E_HIGH = 1.2 * eV, 1.8 * eV
WIDTH = E_HIGH - E_LOW
QUANTUM = 0.010 * eV
SPACING = 0.43e-9
EPS = 0.1
kT = k * TEMP
w = WIDTH / kT
nodes, weights = np.polynomial.legendre.leggauss(300)


def thermal_length(temp):
    return h / np.sqrt(2 * np.pi * MASS * k * temp)


def binding_constant(energy, temp=TEMP, quantum=QUANTUM):
    vib = (-np.expm1(-quantum / (k * temp))) ** -3
    return (thermal_length(temp) ** 3 * vib / (k * temp)
            * np.exp(energy / (k * temp)))


def local_coverage(energy, p, temp=TEMP, quantum=QUANTUM):
    x = binding_constant(energy, temp, quantum) * p
    return x / (1 + x)


def average_coverage(p, temp=TEMP, low=E_LOW, high=E_HIGH):
    """Average from the definition, by Gauss-Legendre quadrature."""
    energy = 0.5 * (low + high) + 0.5 * (high - low) * nodes
    return 0.5 * np.sum(weights * local_coverage(energy, p, temp))


def log_slope(function, p, step=1e-3):
    up, down = function(p * np.exp(step)), function(p * np.exp(-step))
    return (up - down) / (2 * step)


def log_pressure(coverage, temp=TEMP):
    return brentq(lambda s: average_coverage(np.exp(s), temp) - coverage,
                  -40, 20, xtol=1e-13)


K_low, K_high = binding_constant(E_LOW), binding_constant(E_HIGH)
p_mid = 1 / np.sqrt(K_low * K_high)
p_bottom, p_top = 1 / (EPS * K_high), EPS / K_low


def closed_coverage(p):
    return (np.log1p(K_high * p) - np.log1p(K_low * p)) / w


def temkin(p):
    return np.log(K_high * p) / w


# Translational sum: particle-in-a-box levels; the 1/2 is the end correction.
box = 5e-9
n = np.arange(1, 20001)
box_sum = np.sum(np.exp(-h**2 * n**2 / (8 * MASS * box**2 * kT)))
assert abs(box_sum + 0.5 - box / thermal_length(TEMP)) < 1e-6

# Binding constant: canonical count of atoms shared by sites and a gas.
sites, atoms, test_energy = 2000, 40000, 1.5 * eV
volume = atoms * kT / (3e-5 * torr)
vib_sum = np.sum(np.exp(-np.arange(2000) * QUANTUM / kT)) ** 3
bound = np.arange(sites + 1)
log_weight = (gammaln(sites + 1) - gammaln(bound + 1)
              - gammaln(sites - bound + 1)
              + bound * (np.log(vib_sum) + test_energy / kT)
              + (atoms - bound) * np.log(volume / thermal_length(TEMP)**3)
              - gammaln(atoms - bound + 1))
prob = np.exp(log_weight - log_weight.max())
mean_bound = np.sum(bound * prob) / np.sum(prob)
gas_pressure = (atoms - mean_bound) * kT / volume
canonical_theta = mean_bound / sites
langmuir_theta = local_coverage(test_energy, gas_pressure)
assert abs(canonical_theta - langmuir_theta) < 1e-4

# Closed average and its slope against the definition.
for p in np.logspace(-10, 1, 45) * torr:
    assert abs(average_coverage(p) - closed_coverage(p)) < 1e-10
    ends = local_coverage(E_HIGH, p) - local_coverage(E_LOW, p)
    assert abs(log_slope(average_coverage, p) - ends / w) < 1e-6

# Low- and high-pressure limits.
p = 1e-4 / K_high
assert abs(average_coverage(p) * w / ((K_high - K_low) * p) - 1) < 1e-3
p = 1e4 / K_low
vacancy = 1 - average_coverage(p)
assert abs(vacancy * w * p / (1 / K_low - 1 / K_high) - 1) < 1e-3

# Temkin law: error bound inside the window, failure outside it.
window = np.geomspace(p_bottom, p_top, 101)
exact = np.array([average_coverage(p) for p in window])
temkin_error = np.max(np.abs(exact - temkin(window)))
error_bound = np.log1p(EPS) / w
assert temkin_error <= error_bound + 1e-12
for p in (0.1 / K_high, 10 / K_low):
    assert abs(average_coverage(p) - temkin(p)) > 5 * error_bound

# Half-coverage slope for narrow and broad distributions.
centre = 1.5 * eV
for ratio in (0.01, 2.0, 6.0, 12.0):
    low, high = centre - ratio * kT / 2, centre + ratio * kT / 2
    s = log_slope(lambda p: average_coverage(p, TEMP, low, high),
                  1 / binding_constant(centre))
    assert abs(s - np.tanh(ratio / 4) / ratio) < 1e-6
    if ratio == 2.0:
        narrow_relative_slope = s * ratio

# Inverse isotherm and isosteric heat.
vib_energy = 3 * QUANTUM / np.expm1(QUANTUM / kT)
heat_offset = 2.5 * kT - vib_energy
site_energy = 0.5 * (E_LOW + E_HIGH) + 0.5 * WIDTH * nodes
heats = []
for cov in (0.05, 0.3, 0.5, 0.7, 0.9):
    p = np.exp(log_pressure(cov))
    inverse = np.expm1(w * cov) / (-np.expm1(-w * (1 - cov))) / K_high
    assert abs(p / inverse - 1) < 1e-8
    dT = 0.5
    heat = k * TEMP**2 * (log_pressure(cov, TEMP + dT)
                          - log_pressure(cov, TEMP - dT)) / (2 * dT)
    theta = local_coverage(site_energy, p)
    front = weights * theta * (1 - theta)
    weighted = np.sum(front * site_energy) / np.sum(front)
    assert abs(heat - weighted - heat_offset) < 1e-5 * eV
    linear = E_HIGH - WIDTH * cov + heat_offset
    if 0.3 <= cov <= 0.7:
        assert abs(heat - linear) < 0.01 * eV
        heats.append((cov, heat, linear))

# Dipole repulsion on a square lattice, treated in mean field.
half = 200
ix, iy = np.meshgrid(np.arange(-half, half + 1), np.arange(-half, half + 1))
r2 = (ix**2 + iy**2).astype(float)
r2[half, half] = np.inf
lattice_sum = np.sum(r2**-1.5) + 4 * np.sqrt(2) / (half + 0.5)
beta = (zeta(1.5, 0.25) - zeta(1.5, 0.75)) / 8
assert abs(lattice_sum - 4 * zeta(1.5, 1) * beta) < 1e-5
dipole = 1e-21 / sc.c
repulsion = lattice_sum * dipole**2 / (4 * np.pi * sc.epsilon_0 * SPACING**3)


def repelled_coverage(p):
    return brentq(lambda c: average_coverage(
        p, TEMP, E_LOW - repulsion * c, E_HIGH - repulsion * c) - c,
        0, 1, xtol=1e-13)


slope_mid = log_slope(average_coverage, p_mid)
slope_repelled = log_slope(repelled_coverage,
                           p_mid * np.exp(repulsion / (2 * kT)))
assert abs(1 / slope_repelled - 1 / slope_mid - repulsion / kT) < 1e-4

# Gaussian distribution with the same mean and variance.
sigma = WIDTH / np.sqrt(12)
gauss_energy = centre + 8 * sigma * nodes
gauss_weight = (8 * sigma * weights / (sigma * np.sqrt(2 * np.pi))
                * np.exp(-(gauss_energy - centre)**2 / (2 * sigma**2)))


def gauss_coverage(p):
    return np.sum(gauss_weight * local_coverage(gauss_energy, p))


gauss_mid = log_slope(gauss_coverage, p_mid)
gauss_edge_ratio = log_slope(gauss_coverage, p_bottom) / gauss_mid
flat_edge_ratio = log_slope(average_coverage, p_bottom) / slope_mid
assert gauss_edge_ratio < 0.75 and flat_edge_ratio > 0.9
gauss_shift = max(abs(gauss_coverage(p) - average_coverage(p))
                  for p in window)

# Vibrational quantum rising from 10 to 15 meV with the binding energy.
varied = QUANTUM * (1 + 0.5 * (site_energy - E_LOW) / WIDTH)


def varied_coverage(p):
    return 0.5 * np.sum(weights * local_coverage(site_energy, p, TEMP, varied))


p_varied = np.exp(brentq(lambda s: varied_coverage(np.exp(s)) - 0.5, -40, 20))
slope_varied = log_slope(varied_coverage, p_varied)
log_ratio = np.log(binding_constant(E_HIGH, TEMP, 1.5 * QUANTUM) / K_low)
# Tolerance: finite width and slight curvature of ln K against energy.
assert abs(slope_varied * log_ratio - 1) < 0.02

# Saturation pressure of bulk cadmium from a rough Einstein crystal.
bulk_energy, bulk_quantum = 1.2 * eV, 0.013 * eV
p_sat = 1 / binding_constant(bulk_energy, TEMP, bulk_quantum)
assert p_top < p_sat

# Impingement from the Maxwell distribution, then relaxation of a site.
mean_u = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi), 0, np.inf)[0]
flux_per_pa = mean_u * np.sqrt(kT / MASS) / kT
assert abs(flux_per_pa * np.sqrt(2 * np.pi * MASS * kT) - 1) < 1e-7
rate_per_pa = SPACING**2 / np.sqrt(2 * np.pi * MASS * kT)


def relaxation_time(p):
    return 1 / (rate_per_pa * (p + 1 / K_high))


tau = relaxation_time(p_bottom)
run = solve_ivp(lambda t, y: rate_per_pa * (p_bottom * (1 - y) - y / K_high),
                (0, tau), [0.0], rtol=1e-9, atol=1e-12)
target = local_coverage(E_HIGH, p_bottom) * (1 - np.exp(-1))
assert abs(run.y[0, -1] - target) < 1e-6

# Temperature error at fixed pressure.
dT = 0.1
thermal_slope = (average_coverage(p_mid, TEMP + dT)
                 - average_coverage(p_mid, TEMP - dT)) / (2 * dT)
heat_mid = centre + heat_offset
assert abs(thermal_slope + heat_mid * slope_mid / (k * TEMP**2)) < 1e-6
warm_shift = average_coverage(p_mid, TEMP + 10) - average_coverage(p_mid)

print(f"temperature                        {TEMP:.0f} K")
print(f"thermal energy kT                  {kT/eV:.5f} eV")
print(f"atomic mass of Cd                  {MASS/sc.atomic_mass:.2f} u")
print(f"lowest, highest binding energy     {E_LOW/eV:.2f}, {E_HIGH/eV:.2f} eV")
print(f"width of distribution              {WIDTH/eV:.2f} eV")
print(f"width / kT                         {w:.3f}")
print(f"vibrational quantum                {QUANTUM/eV:.3f} eV")
print(f"site spacing                       {SPACING*1e9:.2f} nm")
print(f"thermal wavelength                 {thermal_length(TEMP)*1e9:.5f} nm")
print(f"vibrational sum q                  {vib_sum:.2f}")
print(f"canonical count coverage           {canonical_theta:.5f}")
print(f"Langmuir coverage, same pressure   {langmuir_theta:.5f}")
print(f"half-filling p, strongest sites    {1/K_high/torr:.3e} Torr")
print(f"half-filling p, weakest sites      {1/K_low/torr:.3e} Torr")
print(f"pressure at mean coverage 1/2      {p_mid/torr:.3e} Torr")
print(f"window tolerance epsilon           {EPS:.2f}")
print(f"least width/kT for open window     {2*np.log(1/EPS):.3f}")
print(f"window bottom                      {p_bottom/torr:.3e} Torr")
print(f"window top                         {p_top/torr:.3e} Torr")
print(f"window length                      {np.log10(p_top/p_bottom):.2f} decades")
print(f"coverage at window ends            {exact[0]:.4f}, {exact[-1]:.4f}")
print(f"largest Temkin error in window     {temkin_error:.5f}")
print(f"bound on that error                {error_bound:.5f}")
print("p (Torr), exact coverage, Temkin coverage:")
for p_torr in 10.0 ** np.arange(-8, -1):
    p = p_torr * torr
    print(f"  {p_torr:.0e}  {average_coverage(p):.4f}  {temkin(p):.4f}")
print(f"Temkin slope kT/width              {1/w:.5f} per unit ln p")
print(f"Temkin slope per decade            {np.log(10)/w:.4f}")
print(f"exact slope at half coverage       {slope_mid:.5f} per unit ln p")
print(f"slope/(kT/width) if width = 2 kT   {narrow_relative_slope:.4f}")
print(f"heat offset c                      {heat_offset/eV:.4f} eV")
print("coverage, isosteric heat, linear law (eV):")
for cov, heat, linear in heats:
    print(f"  {cov:.1f}  {heat/eV:.4f}  {linear/eV:.4f}")
print(f"dipole lattice sum                 {lattice_sum:.4f}")
print(f"repulsion at full cover, 1 debye   {repulsion/eV:.4f} eV")
print(f"half-coverage slope with repulsion {slope_repelled:.5f} per unit ln p")
print(f"Gaussian standard deviation        {sigma/eV:.4f} eV")
print(f"Gaussian/flat slope at mid         {gauss_mid/slope_mid:.3f}")
print(f"edge/mid slope: Gaussian, flat     {gauss_edge_ratio:.3f}, {flat_edge_ratio:.3f}")
print(f"largest Gaussian coverage shift    {gauss_shift:.4f}")
print(f"slope, quantum 10 to 15 meV        {slope_varied:.5f} per unit ln p")
print(f"bulk Cd energy, quantum (rough)    {bulk_energy/eV:.1f}, {bulk_quantum/eV:.3f} eV")
print(f"estimated saturation pressure      {p_sat/torr:.1e} Torr")
print(f"window top / saturation pressure   {p_top/p_sat:.3f}")
print(f"strong-site time at window bottom  {tau:.2f} s")
print(f"strong-site time at p for 1/2      {relaxation_time(p_mid):.3f} s")
print(f"coverage change for +10 K, mid     {warm_shift:.4f}")
print("every check passed")
```

Printed output:

```
temperature                        550 K
thermal energy kT                  0.04740 eV
atomic mass of Cd                  112.41 u
lowest, highest binding energy     1.20, 1.80 eV
width of distribution              0.60 eV
width / kT                         12.659
vibrational quantum                0.010 eV
site spacing                       0.43 nm
thermal wavelength                 0.00702 nm
vibrational sum q                  145.29
canonical count coverage           0.58827
Langmuir coverage, same pressure   0.58826
half-filling p, strongest sites    3.633e-08 Torr
half-filling p, weakest sites      1.143e-02 Torr
pressure at mean coverage 1/2      2.038e-05 Torr
window tolerance epsilon           0.10
least width/kT for open window     4.605
window bottom                      3.633e-07 Torr
window top                         1.143e-03 Torr
window length                      3.50 decades
coverage at window ends            0.1894, 0.8106
largest Temkin error in window     0.00753
bound on that error                0.00753
p (Torr), exact coverage, Temkin coverage:
  1e-08  0.0192  -0.1019
  1e-07  0.1045  0.0800
  1e-06  0.2647  0.2619
  1e-05  0.4440  0.4438
  1e-04  0.6250  0.6256
  1e-03  0.8009  0.8075
  1e-02  0.9398  0.9894
Temkin slope kT/width              0.07899 per unit ln p
Temkin slope per decade            0.1819
exact slope at half coverage       0.07871 per unit ln p
slope/(kT/width) if width = 2 kT   0.4621
heat offset c                      -0.0092 eV
coverage, isosteric heat, linear law (eV):
  0.3  1.6067  1.6108
  0.5  1.4908  1.4908
  0.7  1.3748  1.3708
dipole lattice sum                 9.0336
repulsion at full cover, 1 debye   0.0709 eV
half-coverage slope with repulsion 0.07042 per unit ln p
Gaussian standard deviation        0.1732 eV
Gaussian/flat slope at mid         1.249
edge/mid slope: Gaussian, flat     0.609, 0.912
largest Gaussian coverage shift    0.0358
slope, quantum 10 to 15 meV        0.08564 per unit ln p
bulk Cd energy, quantum (rough)    1.2, 0.013 eV
estimated saturation pressure      2.3e-02 Torr
window top / saturation pressure   0.050
strong-site time at window bottom  9.58 s
strong-site time at p for 1/2      0.188 s
coverage change for +10 K, mid     -0.0450
every check passed
```
